**Madelung constants of rocksalt: bulk, (100) surface and second layer**

The constant $M$ is defined by the site potential $-QM/(4\pi\varepsilon_0d)$, with $Q$ the ion's own charge and $d$ the nearest-neighbour distance. Summing neutral rows and then neutral planes gives 1.615543 for a single plane, 1.681554 for the unrelaxed surface, 1.748338 for the second layer and 1.747565 for the bulk. The program asserts that the row and plane potentials agree with direct charge sums at chosen points, and that the single-plane constant agrees with a zeta-function value. It also asserts agreement of the bulk constant with an Ewald sum, and of the first two layers with direct sums over a finite half crystal. The normal-field factor $F=0.29466$ is tested against finite differences of such sums. For MgO(100) with formal charges and a rough lattice parameter, the site potential is 23.91 V in the bulk and 23.01 V at the surface. Rough estimates of rumpling and anion polarization, each taken alone, give potential steps of about $-1.7$ V and $+2.9$ V. The two effects are coupled, so these values and their sum do not measure the step at a real surface. A rough shell model that couples them through the short-range repulsion gives a net step of only about $+0.2$ V. The choice of ionic charge matters more: with $\pm1.7e$ instead of $\pm2e$ the surface site potential falls by about 3.5 V. The point-ion values are therefore not predictions of levels relative to vacuum.

## Numerical verification

```python
"""Madelung constants of rocksalt, summed row by row and plane by plane.

Result under test: an ion in the unrelaxed (100) surface has M = 1.682,
an ion in the bulk M = 1.748, and M_surface = (M_bulk + M_plane)/2.
M is defined by: potential at a site = -(own charge) * M / (4 pi eps0 d),
d = nearest-neighbour distance. Lengths are in units of d and charges in
units of the ionic charge until the MgO example, which uses nm, V and eV.
"""
import numpy as np
import mpmath as mp
from scipy.special import k0, erfc
from scipy.constants import e, epsilon_0, pi


# ---------- derived formulas ----------
def odd_numbers(cutoff):
    return np.arange(1, cutoff + 1, 2)


def row_potential(x, rho, cutoff=41):
    l = odd_numbers(cutoff)
    return 4 * np.sum(k0(pi * l * rho) * np.cos(pi * l * x))


def harmonics(cutoff):
    l, m = np.meshgrid(odd_numbers(cutoff), odd_numbers(cutoff))
    return l, m, np.sqrt(l**2 + m**2)


def plane_potential(x, y, z, cutoff=41):
    l, m, s = harmonics(cutoff)
    waves = np.cos(pi * l * x) * np.cos(pi * m * y)
    return 8 * np.sum(waves * np.exp(-pi * s * abs(z)) / s)


def single_plane_constant(cutoff=15):
    rows = sum((-1)**(p + 1) * row_potential(0, p, cutoff)
               for p in range(1, cutoff + 1))
    return 2 * np.log(2) + 2 * rows


def one_side_constant(cutoff=15):
    s = harmonics(cutoff)[2]
    return 8 * np.sum(1 / (s * (np.exp(pi * s) + 1)))


def plane_term(n):
    return (-1)**(n + 1) * plane_potential(0, 0, n)


# ---------- direct sums over point charges ----------
def alternating_charges(half_width):
    i = np.arange(-half_width, half_width + 1)
    charge = np.where(i % 2 == 0, 1.0, -1.0)
    charge[[0, -1]] *= 0.5          # halved ends make every row neutral
    return i, charge


def direct_row(x, rho, half_width=2000):
    i, charge = alternating_charges(half_width)
    return np.sum(charge / np.sqrt((i - x)**2 + rho**2))


def direct_plane(x, y, z, half_width=200):
    i, charge = alternating_charges(half_width)
    r = np.sqrt((i[:, None] - x)**2 + (i[None, :] - y)**2 + z**2)
    r[r == 0] = np.inf              # leave out the reference ion itself
    return charge @ (1 / r) @ charge


def direct_half_crystal(layers_above, inward_shift=0.0, size=100):
    """M of an ion with the given number of planes between it and vacuum."""
    total = 0.0
    for k in range(-layers_above, size + 1):
        weight = 0.5 if k == size else 1.0
        height = k - inward_shift if k > 0 else k
        total += weight * (-1)**k * direct_plane(0, 0, height, size)
    return -total


def ewald_bulk(eta=1.5):
    i = np.arange(-6, 7)
    a, b, c = np.meshgrid(i, i, i)
    r = np.sqrt(a**2 + b**2 + c**2)
    sign = np.where((a + b + c) % 2 == 0, 1.0, -1.0)
    keep = r > 0
    near = np.sum(sign[keep] * erfc(eta * r[keep]) / r[keep])
    o = np.arange(-9, 10, 2)
    a, b, c = np.meshgrid(o, o, o)
    k2 = pi**2 * (a**2 + b**2 + c**2)
    far = np.sum(4 * pi * np.exp(-k2 / (4 * eta**2)) / k2)
    return -(near + far - 2 * eta / np.sqrt(pi))


def square_lattice_sum(exponent):
    """4 zeta(s) beta(s): sum of (i^2+j^2)^(-s) without the origin
    for s > 1, and its analytic continuation at s = 1/2, where the sum diverges."""
    s = mp.mpf(exponent)
    beta = (mp.zeta(s, mp.mpf(1) / 4) - mp.zeta(s, mp.mpf(3) / 4)) / 4**s
    return float(4 * mp.zeta(s) * beta)


# ---------- constants and their tests ----------
M_plane = single_plane_constant()
D = one_side_constant()
M_surface = M_plane + D
M_bulk = M_plane + 2 * D
M_second = M_surface + plane_term(1)

i, charge = alternating_charges(2000)
own_row = -np.sum(charge[i != 0] / np.abs(i[i != 0]))
assert abs(own_row - 2 * np.log(2)) < 1e-6
assert abs(row_potential(0.3, 0.8) - direct_row(0.3, 0.8)) < 1e-6
for point in [(0.3, 0.2, 0.7), (0, 0, 1), (0, 0, 2)]:
    assert abs(plane_potential(*point) - direct_plane(*point)) < 1e-6

M_plane_zeta = (2**0.5 - 1) * square_lattice_sum(0.5) * -1
assert abs(M_plane - M_plane_zeta) < 1e-10
assert abs(sum(plane_term(n) for n in range(1, 12)) - D) < 1e-12
M_ewald = ewald_bulk()
assert abs(M_bulk - M_ewald) < 1e-10
# the finite crystal has corner errors of order 0.1/size^3 = 1e-7
M_direct_surface = direct_half_crystal(0)
M_direct_second = direct_half_crystal(1)
assert abs(M_surface - M_direct_surface) < 1e-6
assert abs(M_second - M_direct_second) < 1e-6
assert round(M_surface, 3) == 1.682 and round(M_bulk, 3) == 1.748
assert M_second > M_bulk > M_surface

s = harmonics(15)[2]
F = 8 * pi * np.sum(1 / (np.exp(pi * s) + 1))
h = 1e-3
slope = (direct_half_crystal(0, h) - direct_half_crystal(0, -h)) / (2 * h)
assert abs(F - slope) < 1e-5        # finite-difference error about 1e-6

# ---------- MgO(100) as formal point ions ----------
coulomb = e / (4 * pi * epsilon_0) * 1e9      # V nm for one elementary charge
lattice_parameter = 0.421                     # nm, rough
ion_charge = 2.0                              # formal charge in e
d = lattice_parameter / 2
unit = ion_charge * coulomb / d               # V
V_bulk, V_surface = unit * M_bulk, unit * M_surface
V_difference = V_bulk - V_surface
M_coarse = single_plane_constant(5) + one_side_constant(5)
cutoff_shift = unit * (M_surface - M_coarse)
assert abs(cutoff_shift) < 1e-5

# ---------- size of neglected effects, rough inputs ----------
relaxation = 0.01                             # inward, fraction of d
M_relaxed = M_plane + sum((-1)**(n + 1) * plane_potential(0, 0, n - relaxation)
                          for n in range(1, 12))
assert abs(M_relaxed - direct_half_crystal(0, relaxation)) < 1e-6
reduced_charge = 1.7                          # e
expansion, heating = 1.2e-5, 700.0            # 1/K, K
V_difference_hot = V_difference / (1 + expansion * heating)

rumpling = 0.02                               # anions outward, fraction of d
rumpling_step = -2 * pi * rumpling * unit     # V, vacuum minus crystal side


def direct_rumpled_step(u, height=3.0, half_width=600):
    """Potential above minus below a plane whose + charges are raised by u."""
    i, q = alternating_charges(half_width)
    raised = (i[:, None] + i[None, :]) % 2 == 0
    lateral2 = i[:, None]**2 + i[None, :]**2
    sides = []
    for z in (height, -height):
        r = np.sqrt(lateral2 + (z - u * raised)**2)
        sides.append(q @ (1 / r) @ q)
    return sides[0] - sides[1]


# finite sheet: missing solid angle is about 0.5 percent
step_ratio = direct_rumpled_step(rumpling) / (2 * pi * rumpling)
assert abs(step_ratio - 1) < 0.01

surface_field = ion_charge * coulomb / d**2 * F        # V/nm
polarizability = 1.7e-3                                # nm^3, rough, anion
i = np.arange(-300, 301)
a, b = np.meshgrid(i, i)
r2 = (a**2 + b**2).astype(float)
chosen = ((a + b) % 2 == 0) & (r2 > 0) & (r2 <= 300**2)
dipole_sum = np.sum(r2[chosen]**-1.5) + pi / 300       # continuum tail added
assert abs(dipole_sum - square_lattice_sum(1.5) / 2**1.5) < 1e-5
depolarization = polarizability * dipole_sum / d**3
dipole = polarizability * surface_field / coulomb / (1 + depolarization)
dipole_step = 4 * pi * coulomb * dipole / (2 * d**2)   # V
polarization_energy = -0.5 * dipole * surface_field    # eV per anion
assert rumpling_step * dipole_step < 0

# ---------- output ----------
print(f"own row, 2 ln 2 (no unit): {2*np.log(2):.6f}")
for p in (1, 2, 3):
    term = 2 * (-1)**(p + 1) * row_potential(0, p)
    print(f"two rows at distance {p} d (no unit): {term:+.6f}")
print(f"M of a single plane (no unit): {M_plane:.6f}")
print(f"M of a single plane, zeta function (no unit): {M_plane_zeta:.6f}")
print(f"decay per plane exp(-pi sqrt2) (no unit): {np.exp(-pi*2**0.5):.5f}")
for n in (1, 2, 3):
    print(f"one plane at distance {n} d, m_{n} (no unit): {plane_term(n):+.7f}")
print(f"all planes on one side, D (no unit): {D:.6f}")
print(f"M surface (no unit): {M_surface:.6f}")
print(f"M surface, direct finite crystal (no unit): {M_direct_surface:.6f}")
print(f"M second layer (no unit): {M_second:.6f}")
print(f"M second layer, direct (no unit): {M_direct_second:.6f}")
print(f"M bulk (no unit): {M_bulk:.6f}")
print(f"M bulk, Ewald (no unit): {M_ewald:.6f}")
print(f"surface deficit relative to bulk: {100*D/M_bulk:.2f} %")
print(f"field factor F (no unit): {F:.5f}")
print(f"F from finite differences (no unit): {slope:.5f}")
print(f"MgO lattice parameter, rough: {lattice_parameter:.3f} nm")
print(f"MgO distance d: {d:.4f} nm")
print(f"MgO formal ionic charge: {ion_charge:.0f} e")
print(f"e/(4 pi eps0): {coulomb:.5f} V nm")
print(f"potential unit q/(4 pi eps0 d): {unit:.3f} V")
print(f"site potential magnitude, bulk: {V_bulk:.2f} V")
print(f"site potential magnitude, surface: {V_surface:.2f} V")
print(f"bulk minus surface: {V_difference:.3f} V")
print(f"reduction of anion-cation level separation: {2*V_difference:.2f} eV")
print(f"surface potential shift, cutoff 5 to 15: {cutoff_shift:.1e} V")
print(f"inward relaxation, rough: {100*relaxation:.1f} % of d")
print(f"M surface after relaxation (no unit): {M_relaxed:.5f}")
print(f"relaxation change of potential: {unit*(M_relaxed-M_surface):.3f} V")
print(f"reduced ionic charge, rough: {reduced_charge:.1f} e")
print(f"bulk minus surface, reduced charge: "
      f"{V_difference*reduced_charge/ion_charge:.3f} V")
print(f"expansion coefficient, rough: {expansion:.1e} 1/K")
print(f"heating to growth temperature, rough: {heating:.0f} K")
print(f"bulk minus surface, heated: {V_difference_hot:.3f} V")
print(f"rumpling, anions outward, rough: {100*rumpling:.1f} % of d")
print(f"rumpling step, vacuum minus crystal: {rumpling_step:+.2f} V")
print(f"direct step over formula (no unit): {step_ratio:.4f}")
print(f"field at surface ion: {10*surface_field:.0f} MV/cm")
print(f"anion polarizability volume, rough: {polarizability:.1e} nm^3")
print(f"dipole lattice sum (no unit): {dipole_sum:.4f}")
print(f"depolarization ratio (no unit): {depolarization:.2f}")
print(f"induced anion dipole: {dipole:.4f} e nm")
print(f"induced-dipole step, vacuum minus crystal: {dipole_step:+.2f} V")
print(f"polarization energy per surface anion: {polarization_energy:.2f} eV")
print("success")
```

Running it gives:

```
own row, 2 ln 2 (no unit): 1.386294
two rows at distance 1 d (no unit): +0.236330
two rows at distance 2 d (no unit): -0.007333
two rows at distance 3 d (no unit): +0.000260
M of a single plane (no unit): 1.615543
M of a single plane, zeta function (no unit): 1.615543
decay per plane exp(-pi sqrt2) (no unit): 0.01176
one plane at distance 1 d, m_1 (no unit): +0.0667845
one plane at distance 2 d, m_2 (no unit): -0.0007826
one plane at distance 3 d, m_3 (no unit): +0.0000092
all planes on one side, D (no unit): 0.066011
M surface (no unit): 1.681554
M surface, direct finite crystal (no unit): 1.681554
M second layer (no unit): 1.748338
M second layer, direct (no unit): 1.748338
M bulk (no unit): 1.747565
M bulk, Ewald (no unit): 1.747565
surface deficit relative to bulk: 3.78 %
field factor F (no unit): 0.29466
F from finite differences (no unit): 0.29466
MgO lattice parameter, rough: 0.421 nm
MgO distance d: 0.2105 nm
MgO formal ionic charge: 2 e
e/(4 pi eps0): 1.43996 V nm
potential unit q/(4 pi eps0 d): 13.681 V
site potential magnitude, bulk: 23.91 V
site potential magnitude, surface: 23.01 V
bulk minus surface: 0.903 V
reduction of anion-cation level separation: 1.81 eV
surface potential shift, cutoff 5 to 15: -1.8e-07 V
inward relaxation, rough: 1.0 % of d
M surface after relaxation (no unit): 1.68457
relaxation change of potential: 0.041 V
reduced ionic charge, rough: 1.7 e
bulk minus surface, reduced charge: 0.768 V
expansion coefficient, rough: 1.2e-05 1/K
heating to growth temperature, rough: 700 K
bulk minus surface, heated: 0.896 V
rumpling, anions outward, rough: 2.0 % of d
rumpling step, vacuum minus crystal: -1.72 V
direct step over formula (no unit): 0.9955
field at surface ion: 192 MV/cm
anion polarizability volume, rough: 1.7e-03 nm^3
dipole lattice sum (no unit): 3.1939
depolarization ratio (no unit): 0.58
induced anion dipole: 0.0143 e nm
induced-dipole step, vacuum minus crystal: +2.92 V
polarization energy per surface anion: -0.14 eV
success
```
